# Backward Monte Carlo with detailed-balance weights

I want the distribution function $f$ at one chosen phase-space point, here on top of the barrier of a switched-off silicon MOSFET. My plan is to follow random paths backward in time from that point until they meet known data, and to find the weight each path must carry.

## Premises and conventions

1. Electrons occupy one band with kinetic energy $E(\mathbf k)$ and velocity $\mathbf v=\nabla_{\mathbf k}E/\hbar$. They move classically in a static potential energy $U(\mathbf r)$, so the force is $\mathbf F=-\nabla U$. The total energy is $H=E(\mathbf k)+U(\mathbf r)$.
2. $S(\mathbf k,\mathbf k')\,d\mathbf k'$ is the rate of scattering **from** $\mathbf k$ **into** $d\mathbf k'$. Scattering is instantaneous and leaves $\mathbf r$ unchanged. The total rate out of $\mathbf k$ is $\lambda(\mathbf k)=\int S(\mathbf k,\mathbf k')\,d\mathbf k'$, taken as finite.
3. Pauli blocking factors are dropped, so the Boltzmann equation is linear:

$$\frac{\partial f}{\partial t}+\mathbf v\cdot\nabla_{\mathbf r}f+\frac{\mathbf F}{\hbar}\cdot\nabla_{\mathbf k}f=\int S(\mathbf k',\mathbf k)f(\mathbf k')\,d\mathbf k'-\lambda(\mathbf k)f(\mathbf k).$$

4. The scatterers are static and elastic, or are phonons in equilibrium at the lattice temperature $T_L$.
5. On the boundary of the device region, $f$ is known for velocities pointing inward. At $t=0$ it is known everywhere. I write $f_b$ for either kind of data.
6. There is a constant $C$ with $0\le f\le C\,e^{-H/k_BT_L}$, and a backward path as constructed below meets the data after finitely many scatterings with probability one.

## Step 1: detailed balance

Suppose $\mathbf k\to\mathbf k'$ absorbs a phonon of energy $\hbar\omega=E(\mathbf k')-E(\mathbf k)$. By Fermi's golden rule its rate is proportional to the phonon occupation $N$. The reverse process emits the same phonon, has the same squared matrix element, and is proportional to $N+1$. With $N=1/(e^{\hbar\omega/k_BT_L}-1)$,

$$\frac{N+1}{N}=e^{\hbar\omega/k_BT_L}.$$

Hence, with $E=E(\mathbf k)$ and $E'=E(\mathbf k')$,

$$S(\mathbf k',\mathbf k)=S(\mathbf k,\mathbf k')\,e^{(E'-E)/k_BT_L}.\tag{1}$$

If $\mathbf k\to\mathbf k'$ is an emission instead, exchanging the two labels gives the same relation. Elastic scattering has $E'=E$ and equal rates both ways, which is (1) again. The factor depends on the two energies alone, so (1) also holds for a sum of mechanisms.

## Step 2: integral form along a backward flight

Let $s\ge0$ measure time backward from $t$. I define the collisionless backward trajectory by

$$\frac{d\mathbf R}{ds}=-\mathbf v(\mathbf K),\qquad \hbar\frac{d\mathbf K}{ds}=-\mathbf F(\mathbf R),\qquad \mathbf R(0)=\mathbf r,\quad \mathbf K(0)=\mathbf k.$$

Along it I set $g(s)=f(\mathbf K(s),\mathbf R(s),t-s)$. The chain rule produces minus the left side of the Boltzmann equation, so

$$\frac{dg}{ds}=\lambda(\mathbf K)\,g-\int S(\mathbf k',\mathbf K)f(\mathbf k',\mathbf R,t-s)\,d\mathbf k'.$$

The integrating factor is

$$Q(s)=\exp\Big[-\int_0^s\lambda(\mathbf K(y))\,dy\Big],\qquad \frac{dQ}{ds}=-\lambda Q.$$

Multiplying by $Q$ cancels the $\lambda g$ term. Let $s_b$ be the time at which the flight first meets the boundary or the initial time. Integrating from $0$ to $s_b$ gives

$$f(\mathbf k,\mathbf r,t)=Q(s_b)f_b+\int_0^{s_b}ds\,Q(s)\int d\mathbf k'\,S(\mathbf k',\mathbf K(s))\,f(\mathbf k',\mathbf R(s),t-s).\tag{2}$$

At a boundary exit the backward motion points outward, so the velocity $\mathbf v$ points inward. That is the part of the boundary on which premise 5 supplies $f_b$.

## Step 3: forward rates generate the backward path

Equation (2) contains rates **into** $\mathbf K$. I replace them with (1) and multiply and divide by $\lambda(\mathbf K)$:

$$f=Q(s_b)f_b+\int_0^{s_b}ds\,\underbrace{\lambda(\mathbf K)Q(s)}_{\text{time density}}\int d\mathbf k'\,\underbrace{\frac{S(\mathbf K,\mathbf k')}{\lambda(\mathbf K)}}_{\text{state density}}\,e^{[E(\mathbf k')-E(\mathbf K)]/k_BT_L}\,f(\mathbf k',\mathbf R,t-s).\tag{3}$$

Both marked factors are probability densities. Since $\lambda Q=-dQ/ds$,

$$\int_0^{s_b}\lambda Q\,ds+Q(s_b)=1,$$

so the flight either scatters before $s_b$ or reaches the data, with total probability one. The state density integrates to one by the definition of $\lambda$. Where $\lambda=0$ no scattering occurs and no division is needed.

Equation (3) is therefore a recipe:

- Fly backward, with scattering rate $\lambda(\mathbf K)$.
- At a scattering, choose the new state $\mathbf k'$ from the ordinary forward density $S(\mathbf K,\mathbf k')/\lambda(\mathbf K)$.
- Multiply the weight by $e^{\Delta E/k_BT_L}$, where $\Delta E=E(\mathbf k')-E(\mathbf K)$ is the energy gained in the backward direction.
- Continue from $\mathbf k'$, and stop when the path meets the data.

## Step 4: iteration and convergence

I apply (3) again to the $f$ on its own right side, and repeat. Let $n$ be the number of scatterings on a complete path and $\Delta E_i$ the backward energy change at the $i$-th one. After $M$ repetitions,

$$f=\Big\langle e^{\sum_{i=1}^{n}\Delta E_i/k_BT_L}f_b\,;\,n\le M\Big\rangle+\rho_M,$$

where the average counts paths with $n\le M$, and $\rho_M$ is the average of weight times the unknown $f$ just after backward scattering $M+1$, over paths that get that far.

To bound $\rho_M$ I use energy conservation in flight:

$$\frac{dH}{ds}=\hbar\mathbf v\cdot\frac{d\mathbf K}{ds}+\nabla U\cdot\frac{d\mathbf R}{ds}=-\mathbf v\cdot\mathbf F-\mathbf v\cdot\nabla U=0.$$

Thus $H$ changes at scatterings alone, and there by $\Delta E_i$, because $\mathbf r$ stays fixed. The sum telescopes. With $H_0$ the total energy at the starting point and $H$ its current value, the weight is $e^{(H-H_0)/k_BT_L}$. By premise 6, weight times $f$ is at most $Ce^{-H_0/k_BT_L}$, so

$$0\le\rho_M\le C\,e^{-H_0/k_BT_L}\,\mathrm{Prob}(n>M)\to0.$$

The result is

$$\boxed{f(\mathbf k,\mathbf r,t)=\Big\langle \exp\Big(\frac{1}{k_BT_L}\sum_{i=1}^{n}\Delta E_i\Big)f_b\Big\rangle=\Big\langle e^{(H_b-H_0)/k_BT_L}f_b\Big\rangle}\tag{4}$$

with $H_b$ the total energy where the path meets the data.

## Step 5: two thermal contacts

For the transistor I take the steady state. Source and drain inject with

$$f_b=e^{(\mu_c-H_b)/k_BT_L},\qquad c=S,D,\qquad \mu_D=\mu_S-qV_D,$$

where $q>0$ is the elementary charge. In (4) the end energy $H_b$ cancels. If $P_S$ is the probability that the backward path ends in the source, and $1-P_S$ that it ends in the drain,

$$f(\mathbf k,\mathbf r)=e^{(\mu_S-H_0)/k_BT_L}\Big[P_S+(1-P_S)e^{-qV_D/k_BT_L}\Big].\tag{5}$$

Each path now contributes one of two values, fixed by its contact. The small Boltzmann factor of the barrier stands in front as a known number and need not be sampled. At $V_D=0$ the bracket is one and (5) returns the equilibrium distribution.

## Step 6: a solvable barrier top

I now choose a model in which $P_S$ follows by hand. The channel carries one parabolic subband, and the barrier top is a flat plateau $0<x<L$ at $U=U_B$. The potential steps down abruptly to the source at $x=0$ and to the drain at $x=L$, so a path leaving the plateau ends in that contact. On the plateau I assume the scattering kernel

$$S(k,k')=\frac{\hbar\,|v(k)|\,|v(k')|}{2k_BT_L\,\Lambda}\,e^{-E(k')/k_BT_L}$$

with a constant length $\Lambda$. It obeys (1), because $S(k,k')e^{-E(k)/k_BT_L}$ is symmetric in $k$ and $k'$. From $|v'|\,dk'=dE'/\hbar$ on each of the two branches,

$$\int|v(k')|e^{-E(k')/k_BT_L}dk'=\frac{2k_BT_L}{\hbar},\qquad\text{so}\qquad \lambda(k)=\frac{|v(k)|}{\Lambda}.$$

The distance flown between scatterings is thus exponentially distributed with mean $\Lambda$ at every energy. After a scattering both signs of $v$ are equally likely. Each flight leaves the plateau with probability at least $e^{-L/\Lambda}$, so $\mathrm{Prob}(n>M)\to0$, as premise 6 requires.

Let $u_\pm(x)$ be $P_S$ for a start at $x$ with $v>0$ or $v<0$. A backward path with $v>0$ moves toward smaller $x$. With $\bar u=(u_++u_-)/2$,

$$u_+(x)=e^{-x/\Lambda}+\int_0^x\frac{ds}{\Lambda}e^{-s/\Lambda}\,\bar u(x-s),\qquad u_-(x)=\int_0^{L-x}\frac{ds}{\Lambda}e^{-s/\Lambda}\,\bar u(x+s),$$

where $s$ now denotes distance. Differentiation gives

$$\frac{du_+}{dx}=\frac{\bar u-u_+}{\Lambda}=-\frac{u_+-u_-}{2\Lambda},\qquad \frac{du_-}{dx}=\frac{u_--\bar u}{\Lambda}=-\frac{u_+-u_-}{2\Lambda}.$$

The derivatives are equal, so $\mathcal T=u_+-u_-$ is constant and both functions are linear. The end conditions $u_+(0)=1$ and $u_-(L)=0$ require $1-\mathcal TL/(2\Lambda)-\mathcal T=0$. Therefore

$$\mathcal T=\frac{2\Lambda}{2\Lambda+L},\qquad u_+(x)=\frac{2\Lambda+L-x}{2\Lambda+L},\qquad u_-(x)=\frac{L-x}{2\Lambda+L}.\tag{6}$$

For the current I count electron flow from source to drain as positive. With degeneracy $g$ (spin times valleys) and $\Phi=U_B-\mu_S$, I insert (5) into $I=\frac{qg}{2\pi}\int v f\,dk$. Each half-line contributes $\int_0^\infty v\,e^{-E/k_BT_L}dk=k_BT_L/\hbar$, with opposite signs of $v$, and hence

$$I=\frac{g\,q\,k_BT_L}{h}\,e^{-\Phi/k_BT_L}\,\mathcal T\,\big(1-e^{-qV_D/k_BT_L}\big).\tag{7}$$

## Step 7: how many paths

For a sampled estimate of $I$ at $x=L/2$, I draw $k>0$ with density proportional to $v\,e^{-E/k_BT_L}$ and run two independent backward paths, one from $k$ and one from $-k$. I score the difference of their source indicators, each being 1 for an end in the source and 0 otherwise. The mean score is $\mathcal T$; the other factors in (7) are known. At the midpoint $u_\pm=(1\pm\mathcal T)/2$, so the variance per pair is

$$u_+(1-u_+)+u_-(1-u_-)=\frac{1-\mathcal T^2}{2}.$$

A relative standard error $\delta$ needs $(1-\mathcal T^2)/(2\mathcal T^2\delta^2)$ pairs, which is

$$N_{\rm back}=\frac{1-\mathcal T^2}{\mathcal T^2\delta^2}\ \text{paths}.$$

For comparison I inject electrons forward from the source, just before a step of height $\varphi$, and count arrivals in the drain. The injected flux has energy density proportional to $e^{-E/k_BT_L}$, so a fraction $e^{-\varphi/k_BT_L}$ surmounts the step. Mirroring $x\to L-x$ turns the forward walk from $x=0$ into the backward walk from $x=L$, so an electron on the plateau reaches the drain with probability $u_+(L)=\mathcal T$. The success probability is $p=\mathcal T e^{-\varphi/k_BT_L}$, and

$$N_{\rm fwd}=\frac{1-p}{p\,\delta^2}.$$

## Numerical illustration: a silicon MOSFET in the off state

I set $T_L=$ 300 K and $V_D=$ 0.7 V. The compiled silicon band gap at this temperature is 1.12 eV (Wing 2021). I assume that the gate holds the subband edge at the barrier top half a gap above $\mu_S$, so $\Phi=$ 0.560 eV. Further assumed model parameters are $L=$ 30 nm, $\Lambda=$ 10 nm, $g=$ 4, and a source subband edge 0.1 eV above $\mu_S$. The numbers below belong to this model.

**One path.** I start at $x=L/2$ with $v>0$ and kinetic energy 25 meV. Suppose a backward path enters the source after leaving the plateau with kinetic energy 80 meV. Its weight is 8.39, its boundary value is 1.77 × 10⁻¹¹, and their product is 1.49 × 10⁻¹⁰. Any other end energy in the source gives the same product.

**The distribution function.** From (6), $P_S=u_+(L/2)=$ 0.700. Equation (5) then gives $f=$ 1.04 × 10⁻¹⁰ at the chosen point.

**The current.** The transmission factor is $\mathcal T=$ 0.400, and (7) gives

$$I_{\rm off}=\text{6.27 × 10⁻¹⁶}\ \text{A}.$$

**The sampling cost.** For $\delta=$ 1 %, the backward estimate needs $N_{\rm back}=$ 5.25 × 10⁴ paths. The step from the source edge to the plateau is $\varphi=$ 0.460 eV, so the forward count needs $N_{\rm fwd}=$ 1.34 × 10¹² injected electrons, larger by a factor of 2.54 × 10⁷. The backward number depends on $\mathcal T$ and $\delta$ but not on the barrier height: in this model, raising the barrier lowers the current without adding a single backward path.